# Spin current without energy current in a boundary-driven XXZ chain: a numerical check

```python
"""
Boundary-driven XXZ chain (hbar = 1): the steady state carries spin current but
no energy current when the chain is uniform, the field is zero, and the end baths
are opposite and equally strong.
  bond energy   h_k = J (Sx Sx' + Sy Sy' + Delta Sz Sz'),   H = sum of h_k
  bath          jumps sqrt(G(1+m)/2) S+ and sqrt(G(1-m)/2) S- on an end spin,
                m = +mu on the left end, m = -mu on the right end
  spin current  j_k = J (Sx_k Sy_k+1 - Sy_k Sx_k+1)
  energy current q_k = i [e_k-1, e_k], e_k = bond energy with its field share
Claims: q = 0 from reflection times global spin flip plus stationarity;
        mu * j > 0 from entropy production = 4 artanh(mu) j.
Steady states come from the master equation itself, without using the symmetry.
"""
import numpy as np
import scipy.sparse as sp
from scipy.linalg import expm

S_PLUS = np.array([[0, 1], [0, 0]], complex)
S_MINUS = S_PLUS.T.copy()
SX = (S_PLUS + S_MINUS) / 2
SY = (S_PLUS - S_MINUS) / 2j
SZ = np.diag([0.5, -0.5]).astype(complex)
J = 1.0


def site_op(a, site, n):
    left = sp.identity(2**site)
    right = sp.identity(2**(n - site - 1))
    return sp.kron(sp.kron(left, a), right, format="csr")


def comm(a, b):
    return a @ b - b @ a


def largest(a):
    return float(abs(a).max())


def mean(a, rho):
    return float(np.real(np.trace(a @ rho)))


class Chain:
    def __init__(self, n, delta=0.5, mu=(0.6, -0.6), gamma=(1.0, 1.0), field=None):
        self.n = n
        deltas = np.ones(n - 1) * delta
        field = np.zeros(n) if field is None else np.array(field, float)
        x, y, z = [[site_op(a, k, n) for k in range(n)] for a in (SX, SY, SZ)]
        self.z = z
        self.e = []
        for k in range(n - 1):
            bond = J * (x[k] @ x[k+1] + y[k] @ y[k+1] + deltas[k] * z[k] @ z[k+1])
            wl = 1.0 if k == 0 else 0.5
            wr = 1.0 if k == n - 2 else 0.5
            self.e.append(bond + wl * field[k] * z[k] + wr * field[k+1] * z[k+1])
        self.h = sum(self.e[1:], self.e[0])
        self.j = [J * (x[k] @ y[k+1] - y[k] @ x[k+1]) for k in range(n - 1)]
        self.q = [1j * comm(self.e[k-1], self.e[k]) for k in range(1, n - 1)]
        one = sp.identity(2**n, format="csr")
        self.gen = -1j * (sp.kron(self.h, one) - sp.kron(one, self.h.T))
        self.baths = []
        for site, m, g in ((0, mu[0], gamma[0]), (n - 1, mu[1], gamma[1])):
            bath = sp.csr_matrix((4**n, 4**n), dtype=complex)
            for a, rate in ((S_PLUS, g*(1 + m)/2), (S_MINUS, g*(1 - m)/2)):
                jump = site_op(a, site, n)
                loss = jump.conj().T @ jump
                bath = bath + rate * (sp.kron(jump, jump.conj())
                                      - 0.5 * sp.kron(loss, one)
                                      - 0.5 * sp.kron(one, loss.T))
            self.baths.append(bath)
        self.gen = (self.gen + self.baths[0] + self.baths[1]).tocsr()

    def steady(self):
        """Solve in the block that commutes with total Sz; check in full space."""
        dim = 2**self.n
        downs = np.array([bin(i).count("1") for i in range(dim)])
        rows, cols = np.nonzero(downs[:, None] == downs[None, :])
        keep = rows * dim + cols
        matrix = self.gen[keep][:, keep].toarray()
        matrix[0] = (rows == cols)
        rhs = np.zeros(len(keep), complex)
        rhs[0] = 1
        vec = np.zeros(dim * dim, complex)
        vec[keep] = np.linalg.solve(matrix, rhs)
        assert largest(self.gen @ vec) < 1e-11
        self.rho = vec.reshape(dim, dim)
        self.spin = np.array([mean(a, self.rho) for a in self.j])
        self.energy = np.array([mean(a, self.rho) for a in self.q])
        assert np.ptp(self.spin) < 1e-11 and np.ptp(self.energy) < 1e-11
        self.bath_energy = np.array([mean(self.h, (b @ vec).reshape(dim, dim))
                                     for b in self.baths])
        return self


def permutation(n, mirror, flip):
    dim = 2**n
    target = []
    for i in range(dim):
        bits = format(i, "0%db" % n)
        bits = bits[::-1] if mirror else bits
        value = int(bits, 2)
        target.append(dim - 1 - value if flip else value)
    return sp.csr_matrix((np.ones(dim), (target, np.arange(dim))), shape=(dim, dim))


N, DELTA, MU, GAMMA = 6, 0.5, 0.6, 1.0
c = Chain(N, DELTA, (MU, -MU), (GAMMA, GAMMA)).steady()
spin_current = c.spin.mean()
print(f"sites N = {N}, J = {J} (energy unit), Delta = {DELTA}")
print(f"bath rate Gamma = {GAMMA} J, polarization mu = {MU}")

# Continuity equations, as operator identities in the interior of the chain.
for k in range(1, N - 1):
    assert largest(1j * comm(c.h, c.z[k]) - c.j[k-1] + c.j[k]) < 1e-12
for k in range(1, N - 2):
    assert largest(1j * comm(c.h, c.e[k]) - c.q[k-1] + c.q[k]) < 1e-12

# Parities of the currents and of the generator.
defects = {}
for name, mirror, flip in (("reflection", 1, 0), ("spin flip", 0, 1), ("both", 1, 1)):
    p = permutation(N, mirror, flip)
    spin_sign = (-1)**(mirror + flip)
    energy_sign = (-1)**mirror
    for k in range(N - 1):
        image = c.j[N - 2 - k] if mirror else c.j[k]
        assert largest(p @ c.j[k] @ p.T - spin_sign * image) < 1e-12
    for k in range(N - 2):
        image = c.q[N - 3 - k] if mirror else c.q[k]
        assert largest(p @ c.q[k] @ p.T - energy_sign * image) < 1e-12
    big = sp.kron(p, p, format="csr")
    defects[name] = largest(big @ c.gen - c.gen @ big)
    print(f"generator change under {name}: {defects[name]:.3f} J")
assert defects["both"] < 1e-12
assert min(defects["reflection"], defects["spin flip"]) > 0.1
both = permutation(N, 1, 1)
assert largest(both @ c.rho @ both.T - c.rho) < 1e-11

# Main result and its local consequences.
sz = np.array([mean(a, c.rho) for a in c.z])
bonds = np.array([mean(a, c.rho) for a in c.e])
assert np.max(abs(c.energy)) < 1e-12 and spin_current > 1e-3
assert np.max(abs(c.bath_energy)) < 1e-11
assert np.allclose(sz, -sz[::-1], atol=1e-11)
assert np.allclose(bonds, bonds[::-1], atol=1e-11)
assert abs(spin_current - GAMMA * (MU / 2 - sz[0])) < 1e-11
print("<Sz> by site (hbar):", " ".join(f"{v:+.5f}" for v in sz))
print("bond energies (J):", " ".join(f"{v:+.5f}" for v in bonds))
print(f"spin current j = {spin_current:.6f} J")
print(f"largest |energy current| = {np.max(abs(c.energy)):.1e} J^2")
print(f"largest |energy input of a bath| = {np.max(abs(c.bath_energy)):.1e} J^2")

# Entropy production from transition rates in the eigenbasis of rho.
prob, basis = np.linalg.eigh((c.rho + c.rho.conj().T) / 2)
assert prob.min() > 1e-8
production = 0.0
for site, m in ((0, MU), (N - 1, -MU)):
    raising = basis.conj().T @ (site_op(S_PLUS, site, N) @ basis)
    up = GAMMA * (1 + m) / 2 * prob[None, :]
    down = GAMMA * (1 - m) / 2 * prob[:, None]
    production += np.sum(abs(raising)**2 * (up - down) * np.log(up / down))
predicted = 4 * np.arctanh(MU) * spin_current
assert abs(production - predicted) < 1e-9
print(f"smallest eigenvalue of rho = {prob.min():.3e}")
print(f"entropy production from rates = {production:.6f} J")
print(f"4 artanh(mu) j = {predicted:.6f} J")

# Anisotropy scan, reversed drive, and other chain lengths.
for delta in (0.0, 0.5, 1.0, 1.5, 2.0):
    s = Chain(N, delta).steady()
    assert s.spin.mean() > 1e-6 and np.max(abs(s.energy)) < 1e-12
    print(f"Delta = {delta}: j = {s.spin.mean():.6f} J, "
          f"max |q| = {np.max(abs(s.energy)):.1e} J^2")
    if delta == 0:
        free = MU * GAMMA * J**2 / (2 * (GAMMA**2 + J**2))
        assert abs(s.spin.mean() - free) < 1e-11
        print(f"closed form at Delta = 0: j = {free:.6f} J")
for n in (3, 4, 5):
    s = Chain(n, DELTA, (-MU, MU)).steady()
    assert s.spin.mean() < -1e-3 and np.max(abs(s.energy)) < 1e-12
    print(f"reversed baths, N = {n}: j = {s.spin.mean():.6f} J")

# Break or keep the combined symmetry in different ways.
cases = {
    "right polarization -0.2": dict(mu=(0.6, -0.2)),
    "right bath rate 0.5 J": dict(gamma=(1.0, 0.5)),
    "Delta by bond 0.5 0.5 0.5 1.5 1.5": dict(delta=np.array([.5, .5, .5, 1.5, 1.5])),
}
for name, options in cases.items():
    s = Chain(N, **options).steady()
    assert abs(s.energy.mean()) > 1e-5
    print(f"{name}: j = {s.spin.mean():.6f} J, q = {s.energy.mean():+.6f} J^2")
s = Chain(N, 0.0, (0.6, -0.2), (1.0, 0.5)).steady()
assert np.max(abs(s.energy)) < 1e-12
print(f"Delta = 0, baths (0.6, 1 J) and (-0.2, 0.5 J): "
      f"max |q| = {np.max(abs(s.energy)):.1e} J^2")
B = 0.8
s = Chain(N, DELTA, field=B * np.ones(N)).steady()
assert largest(s.rho - c.rho) < 1e-11
assert np.allclose(s.energy, B * spin_current, atol=1e-11)
assert abs(s.bath_energy[0] - B * spin_current) < 1e-11
print(f"uniform field B = {B} J: energy current = {s.energy.mean():.6f} J^2")
print(f"B times zero-field j = {B * spin_current:.6f} J^2")
odd_field = np.array([0.5, 0.3, 0.1, -0.1, -0.3, -0.5])
s = Chain(N, DELTA, field=odd_field).steady()
assert np.max(abs(s.energy)) < 1e-12 and s.spin.mean() > 1e-6
print("odd field by site (J):", " ".join(f"{v:+.1f}" for v in odd_field))
print(f"odd field: j = {s.spin.mean():.6f} J, max |q| = {np.max(abs(s.energy)):.1e} J^2")

# Four sites: uniqueness in the full operator space, and transients.
small = Chain(4, DELTA).steady()
generator = small.gen.toarray()
rates = np.linalg.eigvals(generator)
zero_modes = int(np.sum(abs(rates) < 1e-9))
gap = np.min(-rates.real[abs(rates) >= 1e-9])
assert zero_modes == 1 and gap > 1e-4
print(f"N = 4: stationary modes = {zero_modes}, slowest decay rate = {gap:.5f} J")
late = 35 / gap
step, final = expm(generator), expm(generator * late)
for label, bits, symmetric in (("up up down down", "0011", True),
                               ("up up down up", "0010", False)):
    start = np.zeros((16, 16), complex)
    start[int(bits, 2), int(bits, 2)] = 1
    early_rho = (step @ start.ravel()).reshape(16, 16)
    late_rho = (final @ start.ravel()).reshape(16, 16)
    early = [mean(a, early_rho) for a in small.q]
    assert max(abs(v) for v in early) > 1e-5
    assert (abs(early[0] + early[1]) < 1e-11) == symmetric
    assert largest(late_rho - small.rho) < 1e-8
    late_q = max(abs(mean(a, late_rho)) for a in small.q)
    assert late_q < 1e-8
    print(f"start {label}: q_2, q_3 at t = 1/J: {early[0]:+.6f}, {early[1]:+.6f} J^2")
    print(f"  at t = {late:.0f}/J: max |q| = {late_q:.1e} J^2")

print("no test failed")
```

It prints:

```
sites N = 6, J = 1.0 (energy unit), Delta = 0.5
bath rate Gamma = 1.0 J, polarization mu = 0.6
generator change under reflection: 1.200 J
generator change under spin flip: 1.200 J
generator change under both: 0.000 J
<Sz> by site (hbar): +0.17439 +0.04838 +0.01652 -0.01652 -0.04838 -0.17439
bond energies (J): +0.01740 +0.04582 +0.04116 +0.04582 +0.01740
spin current j = 0.125612 J
largest |energy current| = 1.9e-17 J^2
largest |energy input of a bath| = 2.4e-17 J^2
smallest eigenvalue of rho = 6.741e-04
entropy production from rates = 0.348272 J
4 artanh(mu) j = 0.348272 J
Delta = 0.0: j = 0.150000 J, max |q| = 0.0e+00 J^2
closed form at Delta = 0: j = 0.150000 J
Delta = 0.5: j = 0.125612 J, max |q| = 1.9e-17 J^2
Delta = 1.0: j = 0.076871 J, max |q| = 2.6e-17 J^2
Delta = 1.5: j = 0.039902 J, max |q| = 1.6e-17 J^2
Delta = 2.0: j = 0.025331 J, max |q| = 6.0e-17 J^2
reversed baths, N = 3: j = -0.143905 J
reversed baths, N = 4: j = -0.134448 J
reversed baths, N = 5: j = -0.129084 J
right polarization -0.2: j = 0.085695 J, q = +0.007344 J^2
right bath rate 0.5 J: j = 0.116492 J, q = +0.003424 J^2
Delta by bond 0.5 0.5 0.5 1.5 1.5: j = 0.071908 J, q = -0.000865 J^2
Delta = 0, baths (0.6, 1 J) and (-0.2, 0.5 J): max |q| = 0.0e+00 J^2
uniform field B = 0.8 J: energy current = 0.100490 J^2
B times zero-field j = 0.100490 J^2
odd field by site (J): +0.5 +0.3 +0.1 -0.1 -0.3 -0.5
odd field: j = 0.056474 J, max |q| = 2.6e-17 J^2
N = 4: stationary modes = 1, slowest decay rate = 0.22828 J
start up up down down: q_2, q_3 at t = 1/J: +0.075070, -0.075070 J^2
  at t = 153/J: max |q| = 3.5e-18 J^2
start up up down up: q_2, q_3 at t = 1/J: +0.077441, -0.044680 J^2
  at t = 153/J: max |q| = 5.2e-18 J^2
no test failed
```
